# Point-charge binding of the methyllithium tetramer: verification in Python

The molecular numbers use the small basis 6-31G, so they illustrate the point and are not converged values.

```python
# Result under test: alternating charges +q, -q on the corners of a cube of
# edge a have Coulomb binding per ion pair M*k*q^2/a, with
# M = 3 - 3/sqrt(2) + 1/sqrt(3), against k*q^2/a for one isolated pair.
# The cube models the Li4C4 core of the methyllithium tetramer.
# k = 1/(4 pi eps0); lengths in nm, energies in eV, charges in units of e.
# Also tested: distorted cube, inward force, effect of contact repulsion.
# Restricted Hartree-Fock (RHF) sizes what the point charges leave out.
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize_scalar
from pyscf import gto, scf

K = const.e / (4 * np.pi * const.epsilon_0) * 1e9          # eV nm
KJ = const.e * const.N_A / 1000                          # kJ/mol per eV
HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR_NM = const.physical_constants["Bohr radius"][0] * 1e9
DIRS = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]], float)
CHARGES = np.array([1.0] * 4 + [-1.0] * 4)


def core(li_li, c_c):
    """Two concentric tetrahedra with the given edges: Li first, then C."""
    return np.vstack([DIRS * li_li, -DIRS * c_c]) / (2 * np.sqrt(2))


def distances(points):
    i, j = np.triu_indices(len(points), 1)
    return i, j, np.linalg.norm(points[i] - points[j], axis=1)


def binding_sum(points):
    """Coulomb binding per ion pair divided by k q^2, by explicit sum."""
    i, j, d = distances(points)
    return -np.sum(CHARGES[i] * CHARGES[j] / d) / 4


# ---- perfect cube ----
M = 3 - 3 / np.sqrt(2) + 1 / np.sqrt(3)
a = 0.22
cube = core(np.sqrt(2) * a, np.sqrt(2) * a)
ratio_sum = binding_sum(cube) / (1 / a)
assert abs(ratio_sum - M) < 1e-12
assert abs(M - 1.456) < 5e-4
_, _, d_cube = distances(cube)
shells = [int(np.sum(np.isclose(d_cube, a * np.sqrt(m)))) for m in (1, 2, 3)]
assert shells == [12, 12, 4]

# inward force from the vector Coulomb law, in units of k q^2/a^2
sep = cube[0] - cube[1:]
force = np.sum((CHARGES[0] * CHARGES[1:] /
                np.linalg.norm(sep, axis=1)**3)[:, None] * sep, axis=0)
inward = -force @ cube[0] / np.linalg.norm(cube[0]) * a**2
assert abs(inward - M / np.sqrt(3)) < 1e-12

# ---- distorted cube ----
def distorted_factor(x):
    return 3 + np.sqrt(1 + 2*x) * (1/np.sqrt(3) - 3/np.sqrt(2)/(1 - x))


factors = []
for c_edge in np.linspace(0.24, 0.48, 13):
    pts = core(0.24, c_edge)
    near = distances(pts)[2][(CHARGES[distances(pts)[0]]
                             * CHARGES[distances(pts)[1]]) < 0].min()
    f = binding_sum(pts) * near
    x = ((c_edge - 0.24) / (c_edge + 0.24))**2
    assert abs(f - distorted_factor(x)) < 1e-12
    factors.append(f)
assert np.all(np.diff(factors) < 0)       # the perfect cube is the maximum

li_li, c_c = 0.24, 0.36
real_core = core(li_li, c_c)
r_near = np.linalg.norm(real_core[0] - real_core[7])
r_far = np.linalg.norm(real_core[0] - real_core[4])
sum_real = binding_sum(real_core)
assert abs(sum_real - (3/r_near + 1/r_far - 1.5/li_li - 1.5/c_c)) < 1e-10
factor_real = sum_real * r_near

# ---- contact repulsion B/r^n ----
n, r_pair = 7, 0.20
B = K * r_pair**(n - 1) / n


def pair_energy(r):
    return -K / r + B / r**n


def cube_energy(edge):
    pts = core(np.sqrt(2) * edge, np.sqrt(2) * edge)
    d = distances(pts)[2]
    contacts = d[d < 1.1 * edge]
    return -K * binding_sum(pts) + np.sum(B / contacts**n) / 4


opt = {"xatol": 1e-10}
pair_min = minimize_scalar(pair_energy, bounds=(0.15, 0.3),
                           method="bounded", options=opt)
cube_min = minimize_scalar(cube_energy, bounds=(0.15, 0.3),
                           method="bounded", options=opt)
assert abs(pair_min.x - r_pair) < 1e-6
assert abs(cube_min.x / r_pair - (3 / M)**(1 / (n - 1))) < 1e-5
relaxed_ratio = cube_min.fun / pair_min.fun
assert abs(relaxed_ratio - M * (M / 3)**(1 / (n - 1))) < 1e-8
assert relaxed_ratio < M

# ---- RHF/6-31G reference ----
CH, TILT = 0.109, np.radians(69)   # C-H length; H tilt from outward axis


def run_rhf(atoms):
    text = [(s, tuple(10 * np.asarray(p))) for s, p in atoms]   # angstrom
    mol = gto.M(atom=text, basis="6-31g", verbose=0)
    mf = scf.RHF(mol)
    mf.chkfile = None
    mf.conv_tol = 1e-8
    energy = mf.kernel()
    assert mf.converged
    return energy * HARTREE, mf


def monomer(r):
    atoms = [("Li", [0, 0, -r]), ("C", [0, 0, 0])]
    for phi in 2 * np.pi * np.arange(3) / 3:
        atoms.append(("H", CH * np.array([np.sin(TILT) * np.cos(phi),
                                          np.sin(TILT) * np.sin(phi),
                                          np.cos(TILT)])))
    return atoms


scan = minimize_scalar(lambda r: run_rhf(monomer(r))[0],
                       bounds=(0.17, 0.24), method="bounded",
                       options={"xatol": 1e-4})
r_mono = scan.x
assert 0.175 < r_mono < 0.235
e_mono, mf_mono = run_rhf(monomer(r_mono))
dipole = np.linalg.norm(mf_mono.dip_moment(unit="AU", verbose=0)) * BOHR_NM
q_dip = dipole / r_mono

tetramer = [("Li", p) for p in real_core[:4]]
for i in range(4):
    carbon = real_core[4 + i]
    out = carbon / np.linalg.norm(carbon)
    tetramer.append(("C", carbon))
    for j in range(4):
        if j != i:
            side = DIRS[j] - (DIRS[j] @ out) * out
            side /= np.linalg.norm(side)
            tetramer.append(("H", carbon + CH * (np.cos(TILT) * out
                                                 + np.sin(TILT) * side)))
e_tet, _ = run_rhf(tetramer)
gain_raw = e_mono - e_tet / 4

# counterpoise: one LiCH3 unit in its cluster shape, own and full basis;
# the four units are equivalent by the twofold rotations of the cluster
unit = {0, 16, 17, 18, 19}
e_own, _ = run_rhf([tetramer[m] for m in sorted(unit)])
e_full, _ = run_rhf([(s if m in unit else "ghost-" + s, p)
                     for m, (s, p) in enumerate(tetramer)])
bsse = e_own - e_full
gain_cp = gain_raw - bsse
pair_ideal, cube_ideal = K / a, K * ratio_sum / a
gain_ideal = cube_ideal - pair_ideal
assert bsse > 0
assert 0 < gain_cp < gain_ideal
kT = const.k * 298.15 / const.e
assert gain_cp > 10 * kT

# ---- output ----
print("IDEAL CUBE, unit charges")
print(f"k e^2 = {K:.5f} eV nm")
print(f"pairs at a, sqrt2 a, sqrt3 a: {shells}")
print(f"binding ratio M, explicit sum = {ratio_sum:.5f}")
print(f"binding ratio M, formula = {M:.5f}")
print(f"inward force per ion = {inward:.4f} k q^2/a^2")
print(f"chosen edge a = {a:.3f} nm")
print(f"isolated pair binding = {pair_ideal:.3f} eV"
      f" = {pair_ideal*KJ:.0f} kJ/mol")
print(f"cube binding per pair = {cube_ideal:.3f} eV"
      f" = {cube_ideal*KJ:.0f} kJ/mol")
print(f"gain per pair = {gain_ideal:.3f} eV = {gain_ideal*KJ:.0f} kJ/mol")
print(f"gain per tetramer = {4*gain_ideal:.3f} eV")
print("DISTORTED CORE, unit charges")
print(f"Li-Li edge = {li_li:.3f} nm, C-C edge = {c_c:.3f} nm")
print(f"nearest Li-C = {r_near:.4f} nm, farthest Li-C = {r_far:.4f} nm")
print(f"binding ratio at equal nearest Li-C = {factor_real:.4f}")
print(f"binding per pair = {K*sum_real:.3f} eV")
print("CONTACT REPULSION, perfect cube")
print(f"exponent n = {n}, free pair separation = {r_pair:.3f} nm")
print(f"relaxed cube edge = {cube_min.x:.4f} nm")
print(f"relaxed pair binding = {-pair_min.fun:.3f} eV")
print(f"relaxed cube binding per pair = {-cube_min.fun:.3f} eV")
print(f"relaxed binding ratio = {relaxed_ratio:.4f}")
print("RHF/6-31G REFERENCE")
print(f"C-H = {CH:.3f} nm, H tilt from outward axis ="
      f" {np.degrees(TILT):.0f} degrees")
print(f"monomer Li-C distance = {r_mono:.4f} nm")
print(f"point-charge pair binding there = {K/r_mono:.3f} eV")
print(f"distorted core minus contracted pair ="
      f" {K*sum_real-K/r_mono:.3f} eV per pair")
print(f"monomer dipole = {dipole:.4f} e nm")
print(f"dipole / bond length = {q_dip:.3f} e")
print(f"ideal gain times that charge squared ="
      f" {gain_ideal*q_dip**2:.3f} eV per pair")
print(f"association energy, uncorrected = {gain_raw:.3f} eV per monomer")
print(f"basis-set superposition = {bsse:.3f} eV per monomer")
print(f"association energy, counterpoise = {gain_cp:.3f} eV"
      f" = {gain_cp*KJ:.0f} kJ/mol per monomer")
print(f"ideal gain / counterpoise value = {gain_ideal/gain_cp:.2f}")
print(f"thermal energy kT at 298.15 K = {kT:.4f} eV")
print("ALL CHECKS PASSED")
```

Output:

```
IDEAL CUBE, unit charges
k e^2 = 1.43996 eV nm
pairs at a, sqrt2 a, sqrt3 a: [12, 12, 4]
binding ratio M, explicit sum = 1.45603
binding ratio M, formula = 1.45603
inward force per ion = 0.8406 k q^2/a^2
chosen edge a = 0.220 nm
isolated pair binding = 6.545 eV = 632 kJ/mol
cube binding per pair = 9.530 eV = 920 kJ/mol
gain per pair = 2.985 eV = 288 kJ/mol
gain per tetramer = 11.939 eV
DISTORTED CORE, unit charges
Li-Li edge = 0.240 nm, C-C edge = 0.360 nm
nearest Li-C = 0.2205 nm, farthest Li-C = 0.3674 nm
binding ratio at equal nearest Li-C = 1.3036
binding per pair = 8.515 eV
CONTACT REPULSION, perfect cube
exponent n = 7, free pair separation = 0.200 nm
relaxed cube edge = 0.2256 nm
relaxed pair binding = 6.171 eV
relaxed cube binding per pair = 7.966 eV
relaxed binding ratio = 1.2908
RHF/6-31G REFERENCE
C-H = 0.109 nm, H tilt from outward axis = 69 degrees
monomer Li-C distance = 0.1997 nm
point-charge pair binding there = 7.211 eV
distorted core minus contracted pair = 1.304 eV per pair
monomer dipole = 0.1166 e nm
dipole / bond length = 0.584 e
ideal gain times that charge squared = 1.018 eV per pair
association energy, uncorrected = 1.279 eV per monomer
basis-set superposition = 0.090 eV per monomer
association energy, counterpoise = 1.188 eV = 115 kJ/mol per monomer
ideal gain / counterpoise value = 2.51
thermal energy kT at 298.15 K = 0.0257 eV
ALL CHECKS PASSED
```
